# Obara-Saika recurrences for overlap and multipole integrals from translational invariance: verification in Python

```python
"""
Obara-Saika recurrences for overlaps and multipole moments.

One-dimensional integral under test (lengths in bohr):
  M(a,b,e) = integral (x-A)^a exp(-alpha (x-A)^2) (x-C)^e
                      (x-B)^b exp(-beta (x-B)^2) dx
With p = alpha+beta and P = (alpha A + beta B)/p, raising a, b or e by one
gives (P-A), (P-B) or (P-C) times M(a,b,e), plus the common bracket
  [a M(a-1,b,e) + b M(a,b-1,e) + e M(a,b,e-1)] / (2p).
The start is M(0,0,0) = sqrt(pi/p) exp(-alpha beta (A-B)^2 / p).
Three-dimensional integrals are products of x, y and z factors.
References: direct quadrature, finite differences, symbolic derivatives,
and the integral library of PySCF.
"""
from functools import lru_cache
from itertools import product
from math import comb, exp, pi, sqrt

import numpy as np
import sympy as sp
from pyscf import gto
from scipy.constants import physical_constants
from scipy.special import factorial2

alpha, beta = 0.5, 1.5
A = (0.0, 0.0, 0.0)
B = (1.0, 0.4, -0.8)
C = (0.25, -0.5, 0.0)
p = alpha + beta
mu = alpha * beta / p
P = tuple((alpha * u + beta * v) / p for u, v in zip(A, B))


@lru_cache(maxsize=None)
def recur(a, b, e, za, zb, ca, cb, cc):
    """Moment integral generated only by the recurrences."""
    if min(a, b, e) < 0:
        return 0.0
    total = za + zb
    centre = (za * ca + zb * cb) / total
    if a == b == e == 0:
        return sqrt(pi / total) * exp(-za * zb / total * (ca - cb) ** 2)
    if a > 0:
        a, shift = a - 1, centre - ca
    elif b > 0:
        b, shift = b - 1, centre - cb
    else:
        e, shift = e - 1, centre - cc
    rest = (za, zb, ca, cb, cc)
    bracket = (a * recur(a - 1, b, e, *rest)
               + b * recur(a, b - 1, e, *rest)
               + e * recur(a, b, e - 1, *rest))
    return shift * recur(a, b, e, *rest) + bracket / (2 * total)


grid = np.linspace(-14.0, 14.0, 2801)
step = grid[1] - grid[0]


def quad(a, b, e, za, zb, ca, cb, cc):
    """Same integral from its definition (uniform-grid quadrature)."""
    if min(a, b, e) < 0:
        return 0.0
    xa, xb, xc = grid - ca, grid - cb, grid - cc
    values = xa**a * xb**b * xc**e * np.exp(-za * xa**2 - zb * xb**2)
    return float(step * values.sum())


def slope(function, h=2e-3):
    """Five-point central derivative at zero."""
    return (function(-2 * h) - 8 * function(-h)
            + 8 * function(h) - function(2 * h)) / (12 * h)


# Centre derivative of a Cartesian Gaussian, symbolically.
x, s, z = sp.symbols("x s z", positive=True)
for n in range(5):
    gauss = sp.exp(-z * (x - s) ** 2)
    derivative = sp.diff((x - s) ** n * gauss, s)
    lowered = n * (x - s) ** (n - 1) if n > 0 else 0
    formula = (2 * z * (x - s) ** (n + 1) - lowered) * gauss
    assert sp.simplify((derivative - formula) / gauss) == 0

# Centre motion, using only quadrature of the defining integrals.
ax, bx, cx = A[0], B[0], C[0]
par = (alpha, beta, ax, bx, cx)
err_rigid = err_pair = err_centre = 0.0
for a, b, e in product(range(3), repeat=3):
    rigid = slope(lambda t: quad(a, b, e, alpha, beta,
                                ax + t, bx + t, cx + t))
    pair = slope(lambda t: quad(a, b, e, alpha, beta,
                               ax + t, bx + t, cx))
    single = slope(lambda t: quad(a, b, e, alpha, beta,
                                 ax + t, bx, cx))
    single_formula = (2 * alpha * quad(a + 1, b, e, *par)
                      - a * quad(a - 1, b, e, *par))
    err_rigid = max(err_rigid, abs(rigid))
    err_pair = max(err_pair, abs(pair - e * quad(a, b, e - 1, *par)))
    err_centre = max(err_centre, abs(single - single_formula))
assert max(err_rigid, err_pair, err_centre) < 1e-7

# Each recurrence and transfer relation, tested on quadrature values.
err_rec = err_table = 0.0
for a, b, e in product(range(4), repeat=3):
    here = quad(a, b, e, *par)
    up_a = quad(a + 1, b, e, *par)
    up_b = quad(a, b + 1, e, *par)
    up_e = quad(a, b, e + 1, *par)
    bracket = (a * quad(a - 1, b, e, *par) + b * quad(a, b - 1, e, *par)
               + e * quad(a, b, e - 1, *par)) / (2 * p)
    for raised, origin in ((up_a, ax), (up_b, bx), (up_e, cx)):
        predicted = (P[0] - origin) * here + bracket
        err_rec = max(err_rec, abs(raised - predicted) / (1 + abs(raised)))
    assert np.isclose(up_b, up_a + (ax - bx) * here, rtol=1e-11, atol=1e-11)
    assert np.isclose(up_e, up_a + (ax - cx) * here, rtol=1e-11, atol=1e-11)
    err_table = max(err_table,
                    abs(recur(a, b, e, *par) - here) / (1 + abs(here)))
assert err_rec < 1e-11 and err_table < 1e-11

# Starting integral at several separations and exponents.
for za, zb, distance in product((0.4, 1.7), (0.6, 2.3), (0.0, 0.9, 2.5)):
    args = (0, 0, 0, za, zb, 0.0, distance, 0.0)
    assert np.isclose(recur(*args), quad(*args), rtol=1e-11, atol=1e-13)

# Closed self-overlap used for normalization.


def self_overlap(n, exponent):
    odd_product = 1.0 if n == 0 else float(factorial2(2 * n - 1))
    return odd_product / (4 * exponent) ** n * sqrt(pi / (2 * exponent))


for n, exponent in product(range(5), (alpha, beta)):
    direct = quad(n, n, 0, exponent, exponent, 0.3, 0.3, 0.0)
    assert np.isclose(self_overlap(n, exponent), direct, rtol=1e-11)

# Change of the moment origin, against quadrature at the new origin.
new_cx = -0.7
for e in range(4):
    shifted = sum(comb(e, k) * (cx - new_cx) ** (e - k)
                  * recur(2, 1, k, *par) for k in range(e + 1))
    direct = quad(2, 1, e, alpha, beta, ax, bx, new_cx)
    assert np.isclose(shifted, direct, rtol=1e-11, atol=1e-12)


# Three-dimensional normalized integrals against PySCF.
def norm(powers, exponent):
    return 1 / sqrt(np.prod([self_overlap(n, exponent) for n in powers]))


def integral_3d(pa, pb, pe, origin=C):
    value = 1.0
    for k in range(3):
        value *= recur(pa[k], pb[k], pe[k], alpha, beta,
                       A[k], B[k], origin[k])
    return value


mol = gto.M(atom=[["H1", A], ["H2", B]], unit="Bohr", cart=True, verbose=0,
            basis={"H1": [[2, [alpha, 1.0]]], "H2": [[1, [beta, 1.0]]]})
overlap_lib = mol.intor("int1e_ovlp")
with mol.with_common_orig(C):
    first_lib = mol.intor("int1e_r")
    second_lib = mol.intor("int1e_rr")
scale = 1 / np.sqrt(np.diag(overlap_lib))
d_powers = [(2, 0, 0), (1, 1, 0), (1, 0, 1), (0, 2, 0), (0, 1, 1), (0, 0, 2)]
unit_powers = [(1, 0, 0), (0, 1, 0), (0, 0, 1)]
operators = [((0, 0, 0), overlap_lib)]
operators += [(unit_powers[k], first_lib[k]) for k in range(3)]
for i, j in product(range(3), repeat=2):
    powers = tuple(u + v for u, v in zip(unit_powers[i], unit_powers[j]))
    operators.append((powers, second_lib[3 * i + j]))
err_lib, compared = 0.0, 0
for pe, matrix in operators:
    for i, pa in enumerate(d_powers):
        for j, pb in enumerate(unit_powers):
            ours = norm(pa, alpha) * norm(pb, beta) * integral_3d(pa, pb, pe)
            theirs = matrix[i, 6 + j] * scale[i] * scale[6 + j]
            err_lib = max(err_lib, abs(ours - theirs))
            compared += 1
assert err_lib < 1e-10

# Worked example: d_xx at A and p_x at B, moments about C.
dxx, px = (2, 0, 0), (1, 0, 0)
norm_a, norm_b = norm(dxx, alpha), norm(px, beta)
both = norm_a * norm_b
truncated = ((P[0] - ax) * recur(1, 1, 1, *par)
             + (recur(0, 1, 1, *par) + recur(1, 0, 1, *par)) / (2 * p))
missing = quad(2, 1, 1, *par) - truncated
assert np.isclose(missing, quad(1, 1, 0, *par) / (2 * p), rtol=1e-10)
assert abs(missing) > 1e-3

print(f"alpha, beta = {alpha}, {beta} bohr^-2")
print(f"A = {A} bohr")
print(f"B = {B} bohr")
print(f"C = {C} bohr")
print(f"p = {p:.4f} bohr^-2, mu = {mu:.4f} bohr^-2")
print("P = (" + ", ".join(f"{v:.4f}" for v in P) + ") bohr")
print(f"x: P-A = {P[0]-ax:.4f}, P-B = {P[0]-bx:.4f}, "
      f"P-C = {P[0]-cx:.4f} bohr")
print("x-direction integrals M^e_ab, unit bohr^(a+b+e+1):")
for a, b, e in ((0, 0, 0), (1, 0, 0), (0, 1, 0), (1, 1, 0), (2, 0, 0),
                (2, 1, 0), (1, 0, 1), (0, 1, 1), (1, 1, 1), (2, 0, 1),
                (2, 1, 1), (2, 1, 2)):
    print(f"  a={a} b={b} e={e}: {recur(a, b, e, *par):.8f}")
print(f"quadrature a=2 b=1 e=0: {quad(2, 1, 0, *par):.8f} bohr^4")
print(f"quadrature a=2 b=1 e=1: {quad(2, 1, 1, *par):.8f} bohr^5")
print(f"quadrature a=2 b=1 e=2: {quad(2, 1, 2, *par):.8f} bohr^6")
print(f"M^1_21, operator-centre term dropped in last step only: {truncated:.8f} bohr^5")
print(f"missing part: {missing:.8f} bohr^5")
for k, name in ((1, "y"), (2, "z")):
    value = recur(0, 0, 0, alpha, beta, A[k], B[k], C[k])
    print(f"{name} factor S_00 = {value:.8f} bohr, "
          f"P-C = {P[k]-C[k]:.4f} bohr")
print(f"3D unnormalized overlap = "
      f"{integral_3d(dxx, px, (0, 0, 0)):.8f} bohr^6")
print(f"norm of d_xx = {norm_a:.8f} bohr^-3.5")
print(f"norm of p_x = {norm_b:.8f} bohr^-2.5")
print(f"normalized overlap = "
      f"{both * integral_3d(dxx, px, (0, 0, 0)):.8f} (no unit)")
for name, pe in zip("xyz", unit_powers):
    print(f"normalized first moment {name} about C = "
          f"{both * integral_3d(dxx, px, pe):.8f} bohr")
bohr_in_angstrom = physical_constants["Bohr radius"][0] * 1e10
x_moment = both * integral_3d(dxx, px, (1, 0, 0))
print(f"first moment x about C = {x_moment*bohr_in_angstrom:.8f} angstrom")
print(f"normalized second moment xx about C = "
      f"{both * integral_3d(dxx, px, (2, 0, 0)):.8f} bohr^2")
print(f"normalized first moment x about A = "
      f"{both * integral_3d(dxx, px, (1, 0, 0), A):.8f} bohr")
print(f"largest rigid-shift derivative = {err_rigid:.1e} (atomic units)")
print(f"largest scaled recurrence residual = {err_rec:.1e}")
print(f"largest scaled table error = {err_table:.1e}")
print(f"PySCF: {compared} integrals, largest difference = "
      f"{err_lib:.1e} (atomic units)")
print("all good")
```

Output:

```
alpha, beta = 0.5, 1.5 bohr^-2
A = (0.0, 0.0, 0.0) bohr
B = (1.0, 0.4, -0.8) bohr
C = (0.25, -0.5, 0.0) bohr
p = 2.0000 bohr^-2, mu = 0.3750 bohr^-2
P = (0.7500, 0.3000, -0.6000) bohr
x: P-A = 0.7500, P-B = -0.2500, P-C = 0.5000 bohr
x-direction integrals M^e_ab, unit bohr^(a+b+e+1):
  a=0 b=0 e=0: 0.86138937
  a=1 b=0 e=0: 0.64604203
  a=0 b=1 e=0: -0.21534734
  a=1 b=1 e=0: 0.05383684
  a=2 b=0 e=0: 0.69987886
  a=2 b=1 e=0: 0.14805130
  a=1 b=0 e=1: 0.53836836
  a=0 b=1 e=1: 0.10767367
  a=1 b=1 e=1: 0.13459209
  a=2 b=0 e=1: 0.67296044
  a=2 b=1 e=1: 0.27591378
  a=2 b=1 e=2: 0.41050587
quadrature a=2 b=1 e=0: 0.14805130 bohr^4
quadrature a=2 b=1 e=1: 0.27591378 bohr^5
quadrature a=2 b=1 e=2: 0.41050587 bohr^6
M^1_21, operator-centre term dropped in last step only: 0.26245457 bohr^5
missing part: 0.01345921 bohr^5
y factor S_00 = 1.18032680 bohr, P-C = 0.8000 bohr
z factor S_00 = 0.98589182 bohr, P-C = -0.6000 bohr
3D unnormalized overlap = 0.17228353 bohr^6
norm of d_xx = 0.48933577 bohr^-3.5
norm of p_x = 2.36621477 bohr^-2.5
normalized overlap = 0.19948253 (no unit)
normalized first moment x about C = 0.37176290 bohr
normalized first moment y about C = 0.15958603 bohr
normalized first moment z about C = -0.11968952 bohr
first moment x about C = 0.19672846 angstrom
normalized second moment xx about C = 0.55311066 bohr^2
normalized first moment x about A = 0.42163354 bohr
largest rigid-shift derivative = 7.9e-14 (atomic units)
largest scaled recurrence residual = 3.7e-16
largest scaled table error = 1.3e-14
PySCF: 234 integrals, largest difference = 2.2e-16 (atomic units)
all good
```
